Why steam oxidises silicon faster: solubility, not a higher effective diffusivity

**The argument under review**

The author compares two silicon wafers oxidised near 1000 C at about one atmosphere, one in dry oxygen and one in steam, and reasons as follows:

"A thick oxide grows at a rate limited by diffusion of the oxidant through the oxide. The parabolic rate constant is about 25 times larger in steam than in dry oxygen. Water therefore diffuses through the oxide about 25 times faster than oxygen does."

I accept the first two sentences. My objection is to the "therefore". A diffusion-limited rate is set by a flux, and a flux depends on how many molecules are dissolved as well as on how readily they move. The argument must say what it assumes about the number dissolved. It must also say what "diffuses faster" means for water, part of which reacts with the oxide and is held there.

**What the parabolic constant contains**

Start with the chemistry:

Si + O₂ → SiO₂

Si + 2 H₂O → SiO₂ + 2 H₂

Let n be the number of SiO₂ units per volume of oxide, and N the number of oxidant molecules consumed per volume of oxide grown. One O₂ or two H₂O are needed per unit, so

N(oxygen) = n,  N(water) = 2n.

With oxide density ρ, molar mass M and Avogadro constant N_A, n = ρN_A/M. For ρ = 2.2 g/cm³ and M = 60.08 g/mol this gives n = 2.2×10²² cm⁻³.

Let z be the depth below the outer surface of the oxide, and x the oxide thickness. New oxide forms at the silicon interface, z = x, and pushes the older oxide outward. Since z is measured from the oxide's own surface, the older oxide is at rest in this coordinate and no flow term is needed.

I assume a planar oxide, a fixed dissolved concentration C at z = 0, a constant diffusivity D, and an interface reaction that consumes k c_i molecules per area and time, where c_i is the dissolved concentration at the interface. The hydrogen made in steam is taken to leave freely. Here C is the total solubility of the oxidant in the oxide, in whatever form it is dissolved, and D is the effective diffusivity of that total.

If the concentration profile is steady, the flux J is the same at every depth. Fick's law then makes the profile a straight line:

J = D(C − c_i)/x.

The same flux feeds the reaction, J = k c_i. Insert c_i = J/k in the first relation and multiply by x/D:

J x/D = C − J/k.

Collecting the terms in J gives

J = C/(1/k + x/D).

The two terms in the denominator are resistances in series, one for the reaction and one for diffusion. The solubility C is the driving concentration for both.

A flux J makes oxide at the rate dx/dt = J/N. Hence

(1/k + x/D) dx = (C/N) dt.

Multiplying by 2D gives

(2D/k + 2x) dx = (2DC/N) dt.

Integrate from thickness x_i at time zero to thickness x at time t:

x² − x_i² + A(x − x_i) = Bt,

A = 2D/k,  B = 2DC/N.

This is the linear-parabolic law. Its differential form, dx/dt = B/(A + 2x), shows the two limits. For x much larger than A/2 the rate is B/(2x), and diffusion is the bottleneck. For x much smaller than A/2 the rate is B/A, and the reaction is the bottleneck. Dividing the two constants gives

B/A = kC/N.

The author's first sentence is thus correct for thick oxides, but the constant that governs them is the product DC divided by N/2. Growth data give that product and cannot separate its factors.

**Is the steady profile justified?**

The derivation used a steady profile in an oxide whose thickness is changing. The time for diffusion to adjust the profile is of order x²/D. The growth time is x/(dx/dt). Since dx/dt is smaller than B/(2x) = DC/(Nx), the growth time is larger than Nx²/(DC). Therefore

(adjustment time)/(growth time) < C/N.

With the solubilities used below, C/N is 2.3×10⁻⁶ for oxygen and 6.8×10⁻⁴ for water. The profile has ample time to adjust in both cases. The same ratio limits the oxidant stored in the oxide, at most Cx per area, relative to the amount Nx consumed in making it.

This was tested by solving the time-dependent diffusion equation with a moving interface, starting from an oxide free of oxidant. The growth times for the examples below agree with the linear-parabolic law to within 0.2 per cent of the law's value. That test concerns the mathematics of the model. It does not show that a real oxide obeys the model's assumptions.

**Separating the two factors**

To obtain D one needs a solubility found independently of the growth rate. Then

D = BN/(2C).

I use rough values near 1000 C and one atmosphere. They carry one or two figures, and the results deserve no more. For dry oxygen, B = 0.012 µm²/h, A = 0.17 µm and C = 5×10¹⁶ cm⁻³. For steam, B = 0.30 µm²/h, A = 0.23 µm and C = 3×10¹⁹ cm⁻³. The solubility of water is counted in water molecules; a figure quoted as hydroxyl groups must first be halved. The steam value of B is typical of a water pressure a little below one atmosphere, and in pure steam at one atmosphere the ratio of the two B values is nearer 30 than 25. The values of A are for wafers with a (111) face. On a (100) face the interface reaction is slower and A is larger, so the growth times given below would be somewhat longer. The diffusivities, which follow from B, are not affected.

Since 1 µm² = 10⁻⁸ cm² and 1 h = 3600 s, the oxygen value is

D(oxygen) = (0.012×10⁻⁸/3600) × 2.2×10²² / (2 × 5×10¹⁶) ≈ 7×10⁻⁹ cm²/s.

For water, with twice the N,

D(water) = (0.30×10⁻⁸/3600) × 4.4×10²² / (2 × 3×10¹⁹) ≈ 6×10⁻¹⁰ cm²/s.

The effective diffusivity of water is about twelve times lower than that of oxygen, so the order is the reverse of the author's. The ratio shows where each factor enters:

D(water)/D(oxygen) = (B ratio) × (N ratio)/(C ratio) = 25 × 2/600 = 0.083.

Read the other way, the ratio of parabolic constants is

0.083 × 600/2 = 25.

The lower diffusivity costs steam a factor of twelve, and the need for two molecules per SiO₂ costs another factor of two. The solubility gains a factor of 600, which outweighs both. This accounting refers to total dissolved water and its effective diffusivity. The split between the factors is different when only free water molecules are counted, as shown below.

The author's inference leaves out both the solubilities and the stoichiometric factor. If the solubilities were equal, the required diffusivity ratio would be 25 × 2 = 50, not 25. A ratio of 25 would require water to be exactly twice as soluble as oxygen.

**Could the rough inputs have reversed the order?**

The oxide density cancels from the ratio of diffusivities, which leaves four uncertain inputs: two values of B and two of C. Suppose each is wrong by a factor of 1.5, all in the direction that favours water. The ratio becomes

0.083 × 1.5⁴ = 0.42,

which is still below one. To make the two effective diffusivities equal, the combined error would have to reach a factor of 1/0.083 = 12. That is a factor of about 1.9 in each of the four inputs, all in the direction that favours water. The order is therefore safer than the second figure of either diffusivity. This estimate covers errors in the inputs, not a failure of the model, and it applies only near the stated temperature and pressure.

**The thin-oxide limit**

In thin oxides the interface reaction, not diffusion, limits the rate. Steam is faster there too. From B/A, the linear constants are 0.071 µm/h for dry oxygen and 1.3 µm/h for steam, a ratio of about 18. Solving B/A = kC/N for k gives

k(water)/k(oxygen) ≈ 18 × 2/600 = 0.06.

Per dissolved molecule, counting all dissolved water, the interface reaction is also slower in steam. The large solubility makes up for this as well, since C is the driving concentration for both resistances. This explains how steam can win in both limits while its effective D and its effective k are both lower.

One caution belongs here. In dry oxygen the first few hundredths of a micrometre grow faster than this law predicts. The comparison of linear constants describes the fitted law, not that initial stage. For the growth times below I start both wafers with 0.03 µm of oxide already present.

**A test by exchange of one factor**

The role of each factor can be examined by changing one quantity at a time within the model. Take growth from 0.03 to 0.50 µm. The quadratic part of the law is the same for all cases:

0.50² − 0.03² = 0.2491 µm².

For dry oxygen,

t = (0.2491 + 0.17 × 0.47)/0.012 ≈ 27 h.

For steam,

t = (0.2491 + 0.23 × 0.47)/0.30 ≈ 1.2 h.

Now imagine steam that keeps its own D and k but has the solubility of oxygen. Then A = 2D/k is unchanged, and B falls by the factor 600 to 0.0005 µm²/h. The time becomes

t = (0.2491 + 0.23 × 0.47)/0.0005 ≈ 710 h.

With its effective D and k held fixed, steam without its high solubility would be about 26 times slower than dry oxygen. Had steam owed its advantage to its effective D and k alone, with a solubility equal to that of oxygen, this exchange would have changed nothing. The moving-interface calculation confirms the order of all three times. No such steam can be prepared, of course. The exchange shows the role of C only while the effective D and k stay fixed. If part of the dissolved water is held in place and carries no flux, removing that part would lower C but raise the effective D and k by the same factor, and the growth time would not change. This possibility is taken up below.

**Arriving first and delivering more**

The author's picture may be one of a race, in which the faster-growing oxide must be the one whose oxidant crosses first. Arrival and supply can be separated by considering a slab of fixed thickness L, initially empty. From time zero the concentration is C at z = 0 and zero at z = L, where every arriving molecule is removed. Let J_out be the flux leaving at z = L, and Q the amount per area that has left by time t.

Multiply the diffusion equation ∂c/∂t = D ∂²c/∂z² by z and integrate across the slab. Integration by parts on the right gives

d/dt ∫ z c dz = D L (∂c/∂z at L) − D[c(L) − c(0)].

The first term on the right is −L J_out, because J_out = −D ∂c/∂z at L. In the second, c(L) = 0 and c(0) = C. Hence

d/dt ∫ z c dz = −L J_out + DC.

Integrating in time from the empty slab and solving for Q,

Q = DCt/L − (1/L) ∫ z c dz.

At long times c = C(1 − z/L), and the remaining integral is C(L²/2 − L²/3) = CL²/6. Therefore

Q → (DC/L)[t − L²/(6D)].

The time lag L²/(6D) depends on D alone, while the steady flux DC/L depends on the product. For L = 0.50 µm the lag is 0.057 s for oxygen and 0.68 s for water. The steady fluxes are 7.4×10¹² and 3.7×10¹⁴ molecules per cm² and second. By this measure water has the longer delay, yet its steady flux delivers 50 times as many molecules. Two are needed per SiO₂, so the oxide supplied is 25 times as much, which is the ratio of the parabolic constants.

Both lags are negligible beside growth times of hours. A head start of a fraction of a second has no bearing on which wafer ends with the thicker oxide.

**What the low diffusivity of water does not prove**

The opposite overstatement must also be avoided. It would be wrong to replace the author's conclusion by "a free water molecule moves more slowly in the oxide than an oxygen molecule". Dissolved water can react with the network:

H₂O + Si–O–Si ⇌ 2 SiOH.

The hydroxyl groups count towards the total solubility C, but I take them to be immobile while they remain hydroxyl. Let m be the concentration of mobile water molecules, D_m their diffusivity, and s the concentration of held water, counted in water molecules. In the simplest model the exchange is linear, with a mobile fraction f at equilibrium, so m = fC at the surface.

In the steady state the held population no longer changes, so exchange adds no net source or sink of mobile water. The mobile profile is a straight line, and through the slab

J = D_m f C/L.

Comparison with J = DC/L gives

D = f D_m.

The effective diffusivity is low if the molecules are slow, or if they spend most of their time held. The interface constant has the same character. If only mobile water reacts, with rate k_m m, then k = f k_m.

The time lag does not separate f from D_m either. The total m + s obeys ∂(m + s)/∂t = D_m ∂²m/∂z², and the same multiplication by z gives

Q = D_m f C t/L − (1/L) ∫ z(m + s) dz.

At long times m + s = C(1 − z/L), so the integral is again CL²/6. The lag is L²/(6 f D_m) = L²/(6D), whatever the exchange rates. It is not the time of first arrival, however. If exchange is slow and D_m is high, some mobile water can cross the slab before it is held, and can arrive sooner than oxygen even though the lag of water is longer. A time-dependent calculation with separate mobile and held populations, for f = 0.02, reproduces both the flux and the lag of the single-population model.

The value f = 0.02 is an illustration, not a measurement. It would give

D_m = 6.1×10⁻¹⁰/0.02 ≈ 3×10⁻⁸ cm²/s,

about four times the oxygen value. The mobile water would then be 0.02 × 600 = 12 times as concentrated as dissolved oxygen. The flux ratio is 4.2 × 12 = 50, as before.

For general f, the ratio of molecular diffusivities is 0.083/f and the ratio of mobile concentrations is 600f. Their product is 50 for every f. Three ranges follow:

- For f above 0.083, a free water molecule diffuses more slowly than oxygen.
- For f below 0.083 it diffuses faster, though the concentration ratio is still the larger factor while f exceeds about 0.012. That value solves 0.083/f = 600f.
- For f below about 0.012, molecular mobility would be the larger of the two factors.

The growth data cannot choose among these ranges, but the ranges are not equally plausible. A gas at 1000 C and one atmosphere holds 5.8×10¹⁸ molecules per cm³. Dissolved oxygen amounts to 0.009 of this and total dissolved water to five times it, which suggests that most of the water is held. The value f = 0.083 would need free water at 0.43 of the gas density, 50 times the oxygen value. If free water dissolved only as well as oxygen, f would be 1/600 and the whole factor of 50 would come from mobility. The author's conclusion, reworded to concern free molecules, might therefore be true, but the argument offered does not establish it. The statement that the data and solubilities do support concerns total dissolved water and its effective diffusivity.

**A limit of the linear exchange model**

The hydroxyl reaction makes two groups from one molecule. With the network in large excess, its equilibrium condition is (SiOH concentration)² ∝ m, so s is proportional to √m rather than to m. The mobile fraction then varies with depth.

The growth law keeps its form. In the steady state the mobile molecules still obey J = D_m(m₀ − m_i)/x and J = k_m m_i, where m₀ and m_i are their concentrations at the surface and the interface. The earlier algebra applies with m₀ in place of C, and

B = 2D_m m₀/N.

The value extracted from B is then D = D_m m₀/C, with f = m₀/C taken at the surface. The ranges of f above remain valid in this sense. This D is the mean over concentration of a local diffusivity of the total. When most water is held, that local value is about 2D at the surface and falls as the concentration falls. D also depends on pressure: m₀ is proportional to the steam pressure and C roughly to its square root, so D grows roughly as the square root, and the ratio 0.083 belongs to about one atmosphere.

The time lag does change. If nearly all the water is held, the final total profile is close to C√(1 − z/L). With w = 1 − z/L,

∫ z C√(1 − z/L) dz = CL² ∫ (1 − w)√w dw = CL²(2/3 − 2/5) = (4/15)CL²,

where w runs from 0 to 1. The lag is (4/15)L²/D, which is 1.6 times the earlier L²/(6D), or about 1.1 s for the slab above. The lag of water is still longer than that of oxygen in this limit. This last result is derived here but was not part of the numerical tests.

**Requested correction**

The author should replace the final sentence of the argument by the following: "Near 1000 C the parabolic constant is about 25 times larger in steam. This constant depends on the product of solubility and diffusivity, divided by the number of oxidant molecules needed per SiO₂. When all dissolved water is counted, its solubility is several hundred times that of oxygen and its effective diffusivity is about ten times lower. These data do not determine how much of steam's advantage comes from the number of free water molecules and how much from their mobility."

The author should also state the source of the solubilities. If C were itself deduced from the growth rate with an assumed D, the extraction would be circular. The same condition applies to the rough solubilities used in this comment, for which no source is given here. The values behind this comment are listed in the numerical output that follows.

Values computed for the example and the checks

```
Rough inputs near 1000 C, about one atmosphere
B, dry oxygen: 0.012 um^2/h
B, steam: 0.3 um^2/h
A, dry oxygen: 0.17 um
A, steam: 0.23 um
Solubility C, oxygen: 5e+16 cm^-3
Total solubility C, water: 3e+19 cm^-3
Oxide density: 2.2 g/cm^3
Molar mass of SiO2: 60.08 g/mol
Extracted constants
N, oxygen: 2.21e+22 cm^-3
N, water: 4.41e+22 cm^-3
C/N, oxygen: 2.27e-06
C/N, water: 0.00068
D, oxygen: 7.35e-09 cm^2/s
Effective D, water: 6.13e-10 cm^2/s
B/A, dry oxygen: 0.0706 um/h
B/A, steam: 1.3 um/h
Ratios, steam over oxygen
B ratio: 25
B/A ratio: 18.5
Effective D ratio: 0.0833
Solubility ratio: 600
N ratio: 2
Interface k ratio: 0.0616
D ratio needed if solubilities were equal: 50
Error factor assumed for each B and C: 1.5
Worst-case effective D ratio: 0.422
Growth times
Starting thickness: 0.03 um
Final thickness: 0.5 um
Dry oxygen, formula: 27.4 h
Dry oxygen, full diffusion problem: 27.4 h
Steam, formula: 1.19 h
Steam, full diffusion problem: 1.19 h
B, steam with oxygen's solubility: 0.0005 um^2/h
Steam with oxygen's solubility, formula: 714 h
Same, full diffusion problem: 714 h
Slab of the final thickness, absorbing far side
Time lag, oxygen, formula: 0.0567 s
Time lag, oxygen, simulated: 0.0567 s
Time lag, water, formula: 0.68 s
Time lag, water, simulated: 0.68 s
Steady flux, oxygen: 7.35e+12 cm^-2 s^-1
Steady flux, water: 3.68e+14 cm^-2 s^-1
Flux ratio, water over oxygen: 50
Water partly held as hydroxyl
Illustrative mobile fraction f: 0.02
Molecular D of water for this f: 3.06e-08 cm^2/s
Molecular D of water over D of oxygen: 4.17
Mobile solubility ratio for this f: 12
Time lag with held water, simulated: 0.68 s
Steady flux with held water: 3.68e+14 cm^-2 s^-1
Mobile fraction at which molecular D values match: 0.0833
```
